Why a gated channel shorted at both ends has no Dyakonov-Shur gain

**Question.** Electrons drift without friction along a gated channel, and the alternating potential is held at zero at the source and at the drain. The drift makes plasma waves run faster downstream than upstream, and it carries energy. Why can it not make these waves grow, when the same drift does so if the drain instead holds the current fixed?

**The waves in the channel**

Atomic units are used in the algebra, so the electron has charge −1 and m is its effective mass. The channel occupies 0 < x < L. Let U(x,t) be the gate-to-channel voltage above threshold. If U varies slowly over the gate distance, the sheet density is n = CU, with C the capacitance per area. The gate potential is steady, so a rise of U is a fall of the channel potential, which raises the electron's potential energy. The force on an electron is therefore −∂U/∂x. With v the electron velocity and subscripts for derivatives,

U_t + (Uv)_x = 0,  m(v_t + v v_x) = −U_x.

Without friction a uniform state U0, v0 needs no driving field. Put U = U0 + u and v = v0 + w and keep first-order terms:

u_t + v0 u_x + U0 w_x = 0,
w_t + v0 w_x + u_x/m = 0.

With D = ∂t + v0 ∂x these read Du = −U0 w_x and Dw = −u_x/m. Applying D to the first and inserting the second gives

D²u = s² u_xx,  s² = U0/m.

For a wave exp(ikx − iωt) this is (ω − v0k)² = s²k², so

k± = ω/(v0 ± s).

The drift is taken as subsonic, 0 ≤ v0 < s. The plus wave then runs downstream at s + v0 and the minus wave upstream at s − v0. The first linear equation gives (ω − v0k)u = U0 k w. Since ω − v0k = ±sk, the two waves have

w = ±(s/U0) u,
j = v0 u + U0 w = (v0 ± s) u,

where Cj is the alternating particle current per width.

**The mechanism: what one round trip does**

At an end with zero alternating potential, u₊ + u₋ = 0. The reflected potential is −1 times the arriving one, at the source and at the drain alike, whatever the drift. After a round trip the potential amplitude has been multiplied by (−1)(−1) = 1. Drift changes only the time taken:

T = L/(s + v0) + L/(s − v0) = 2Ls/(s² − v0²).

This does not mean that drift exchanges no energy with the wave. Define

q = m v0 w + u,
E = C(½ m U0 w² + ½ u² + m v0 u w).

E is a quadratic energy density of the linear equations. It is positive for v0 < s, because its quadratic form has determinant proportional to mU0 − m²v0² = m²(s² − v0²). The linear equations are u_t = −j_x and m w_t = −q_x, hence

E_t = C(q u_t + m j w_t) = −C(q j_x + j q_x) = −(C j q)_x.

The energy flux is thus S = Cjq. Write β = v0/s. For a single wave, m v0 w = ±m v0 s u/U0 = ±βu, because m s² = U0. This gives

S± = C(v0 ± s)(1 ± β)u² = ±C s(1 ± β)² u².

At the drain shorted in this way, a pulse arrives with power Cs(1+β)²u² and leaves with Cs(1−β)²u². Its duration is unchanged at a fixed end, so it keeps the fraction [(1−β)/(1+β)]² of its energy. At the source the roles are swapped and its energy is multiplied by the inverse factor. The drift feeds the wave at the source and drains it equally at the other end.

**The eigenfrequencies**

A mode must reproduce itself after one round trip. Going down multiplies the amplitude by exp(ik₊L), and coming back multiplies it by exp(−ik₋L). Let R be the product of the two reflection factors. Then

R exp[i(k₊ − k₋)L] = 1,
(k₊ − k₋)L = ωL[1/(s + v0) + 1/(s − v0)] = ωT.

Write ω = ω′ + iω″; a mode grows if ω″ > 0. The modulus of R exp(iωT) = 1 is |R| exp(−ω″T) = 1, so

ω″ = ln|R| / T.

For two shorted ends R = 1. Hence ω″ = 0 and ωT = 2πn, that is

ω_n = nπ(s² − v0²)/(sL),  n = ±1, ±2, …

At v0 = 0 these are the frequencies nπs/L of a resonator at rest. As v0 approaches s they fall to zero, because the upstream trip takes ever longer.

The mode shape shows the energy balance. The end condition at x = 0 gives u = A[exp(ik₊x) − exp(ik₋x)]. Half the sum of k₊ and k₋ is −ωv0/(s² − v0²) = −nπβ/L, and half their difference is nπ/L. Therefore

u = 2iA exp(−inπβx/L) sin(nπx/L),
w = (2sA/U0) exp(−inπβx/L) cos(nπx/L).

At an end where u = 0 the flux is S = C(U0w)(m v0 w) = m n0 v0 w², with n0 = CU0. It is directed downstream at both ends: in at the source, out at the drain. Since |w(0)| = |w(L)|, the two are equal when averaged over a cycle.

**A proof that does not use the solution**

For a mode, the wave equation is

ω²u + 2iωv0 u′ + (s² − v0²)u″ = 0,

where primes on u denote x-derivatives. Multiply by u* and integrate over the channel. In the last term, integration by parts leaves u*u′ at the ends, which vanishes. Let N = ∫|u|²dx and G = ∫|u′|²dx. The real part of ∫u*u′dx is half the difference of |u|² between the ends, so it is zero; write the integral as iK with K real. Then

ω²N − 2ωv0K − (s² − v0²)G = 0,

ω = {v0K ± √[v0²K² + (s² − v0²)NG]}/N.

The square root is of a positive number, so ω is real. With a fixed drain current u(L) is not zero, the end terms survive, and the argument no longer applies.

Real frequencies alone do not exclude growth proportional to time. Multiplying the wave equation by u_t and collecting derivatives gives

∂t ½[u_t² + (s² − v0²)u_x²] + ∂x[v0u_t² − (s² − v0²)u_t u_x] = 0.

At both ends u_t = 0, so the integral

H = ½∫[u_t² + (s² − v0²)u_x²]dx

is constant. It is positive, so u cannot grow without limit, and neither can the non-uniform part of w, since w_x = −(u_t + v0u_x)/U0.

The uniform part of w needs its own argument, because the case n = 0 is a uniform change of drift velocity with u = 0 and ω = 0. Integrating the momentum equation with u = 0 at the ends gives

d/dt ∫w dx = −v0[w(L) − w(0)].

Integrating continuity gives U0[w(L) − w(0)] = −d/dt ∫u dx. Together,

d/dt [∫w dx − (v0/U0)∫u dx] = 0.

The mean velocity therefore stays bounded too. The changed drift persists, since there is no friction to remove it, but it does not grow.

The subsonic condition is needed in all of this. For v0 > s both waves run downstream. Nothing returns from the drain, and both conditions would have to be set at the source; one condition at each end is then not a proper problem.

**What changes when the drain fixes the current**

Keep the source shorted and set j = 0 at the drain. These are the Dyakonov-Shur ends. Now

(v0 + s)u₊ + (v0 − s)u₋ = 0,
u₋/u₊ = (s + v0)/(s − v0) > 1.

The flux S = Cjq vanishes at the drain. The exit for energy is closed while the entrance at the source stays open. With R = −(s + v0)/(s − v0),

ω″ = (1/T) ln[(s + v0)/(s − v0)],  ω′T = (2n − 1)π.

For v0 much smaller than s, the logarithm is about 2v0/s and T about 2L/s, so ω″ ≈ v0/L.

If the current is fixed at both ends, the source reflection is u₊/u₋ = (s − v0)/(s + v0). The product R is again 1 and the gain disappears. Drift alone is therefore not enough for gain: two shorted ends give none, and neither do two fixed-current ends.

A numerical search of the linear fluid equations at v0/s = 0.3 agrees. Measure frequencies in units of π(s² − v0²)/(sL) and take the region with |ω′| below 5.25 and |ω″| below 1. Two shorted ends have 11 roots there, n = −5 to 5, and none with ω″ above 0.02. The Dyakonov-Shur ends have 10 roots, all of them above 0.02. Two fixed-current ends have 11 and none.

**How good must the short be?**

Let the drain be loaded by a resistance Z, with the source still shorted and W the channel width. With ζ = ZCWs, the drain condition is u = ζj/s:

u₊ + u₋ = ζ[(1 + β)u₊ − (1 − β)u₋],

u₋/u₊ = −[1 − ζ(1 + β)]/[1 + ζ(1 − β)].

If ζ(1 + β) ≤ 1, the numerator lies between 0 and 1 and the denominator is at least 1, so there is no gain. If ζ(1 + β) > 1, a modulus above 1 requires ζ(1 + β) − 1 > 1 + ζ(1 − β), which is ζβ > 1. A resistive drain therefore gives gain only if

Z > (s/v0)/(CWs).

With a smaller nonzero resistance the reflected amplitude is reduced and the waves decay. A reactance is different. For ζ = −iX, with X real and ω taken as real, the squared modulus is [1 + X²(1+β)²]/[1 + X²(1−β)²], which exceeds 1 for any X ≠ 0 when v0 > 0. A pure inductance or capacitance at the drain alone can thus restore some gain. For a general load the same comparison of moduli shows that the reflection exceeds 1 only if β|ζ|² > Re ζ, so resistance combined with the reactance can remove this gain; for a resistance in series with an inductance it does so for the low modes only, since X grows with frequency.

**What friction does**

Add −γw to the right side of the momentum equation, with γ = 1/τ, and let a steady uniform force maintain the drift. The wave equation becomes D(D + γ)u = s²u_xx. For a plane wave,

(ω − v0k)(ω − v0k + iγ) = s²k²,

(s² − v0²)k² + v0(2ω + iγ)k − ω(ω + iγ) = 0.

The shorted ends still require the two roots k to differ by 2πn/L. Their difference is the square root of the discriminant divided by s² − v0². Using (2ω + iγ)² = 4ω(ω + iγ) − γ², the condition is

4s²ω(ω + iγ) − v0²γ² = 4π²n²(s² − v0²)²/L²,

ω(ω + iγ) = ω_n² + v0²γ²/(4s²),

ω = −iγ/2 ± √[ω_n² − γ²(1 − β²)/4].

While the root is real, each mode with n ≠ 0 decays at γ/2. Drift does not offset this loss.

**Numbers for a gallium nitride channel**

Take round parameters in the regime of an AlGaN/GaN transistor, all rough: L = 300 nm, gate distance 20 nm, relative permittivity 9, mass 0.20, gate swing 3.0 V and drift speed 1.00×10⁷ cm/s. The sheet density is then 7.46×10¹² cm⁻². In atomic units U0 = 3.0/27.21 = 0.110, so s = √(0.110/0.20) = 0.742, which is 1.624×10⁸ cm/s or 1624 nm/ps. Hence v0/s = 100/1624 = 0.0616.

The downstream trip takes 300/1724 = 0.174 ps and the upstream trip 300/1524 = 0.197 ps. Their sum is T = 0.371 ps, and the first frequency is 1/T = 2.70 THz, a quantum of 0.0112 eV. Without drift it would be 2.71 THz. The shift is small because it is of relative size β² = 0.0038. The computed growth rate is zero to rounding error.

With fixed drain current, the drain reflection has modulus 1.0616/0.9384 = 1.131. The growth rate is ln(1.131)/0.371 = 0.33 ps⁻¹, and the first frequency is halved to 1.35 THz. The square of 1.131 is 1.28: with both ends shorted, the energy E of a pulse rises by 28% at the source and is divided by 1.28 at the drain, while H is unchanged at each reflection.

**Beside a real transistor**

The length, density and drift speed are ordinary for such devices, as far as rough values go. The assumption that fails most clearly is the absence of loss. A rough room-temperature mobility of 1500 cm²/Vs means τ = 0.171 ps and a decay rate of 1/(2τ) = 2.9 ps⁻¹, nearly nine times the ideal Dyakonov-Shur growth rate. At 77 K, with a rough 10000 cm²/Vs, the decay rate is 0.44 ps⁻¹, still above 0.33 ps⁻¹. These are low-field mobilities; a lower mobility under drift would increase the loss. Including the steady voltage drop that friction causes, 0.21 V at 300 K, changes the computed decay only from 2.93 to 2.97 ps⁻¹. A transistor biased so hard that its drain end is depleted lies outside this estimate.

The ends are not ideal either. The wave resistance times the channel width, 1/(Cs), is 0.155 Ω mm. Quoting the other resistances in the same way, a resistive drain would need more than 0.155/0.0616 = 2.5 Ω mm for gain. A rough contact resistance of 0.3 Ω mm at each end is below that, but it is far from a short: in the otherwise frictionless channel it gives a decay rate of 6.2 ps⁻¹. Conversely, the inertia of electrons in 50 nm of ungated channel at the drain only, taken to have the same electron density and treated as a pure inductance, gives the first mode a growth rate of 0.05 ps⁻¹ without friction, much smaller than the losses above. The reactance rises with frequency, so the second and third modes grow at 0.14 and 0.21 ps⁻¹ and higher ones approach the Dyakonov-Shur value of 0.33 ps⁻¹.

Corrections to the first frequency are moderate. The gate's nonlocal response, estimated for a plane wave of the same wavelength under an unbounded gate, lowers it by about 10%. Fermi pressure raises it by one or two per cent. If 0.20 is taken as the mass at the bottom of the occupied subband, nonparabolicity lowers it by roughly two per cent, depending on the nonparabolicity parameter assumed. Room-temperature friction with its voltage drop lowers it by about 3%, and the 50 nm access inductance considered above by 13 to 14%. The nonlocal figure is an estimate of frequency alone; the proof of real frequencies given here holds for the local relation n = CU. The numerical output lists the smaller effects. The shorted channel thus shows why ideal shorts remove this gain mechanism. It does not by itself explain why a real device fails to oscillate: with the rough mobilities, length and drift speed above, friction outweighs the gain even at ideal Dyakonov-Shur ends. At room temperature the margin is wide. At 77 K it is narrow: since the gain scales as v0/L, it wins above a drift of about 1.3×10⁷ cm/s, or at a length of 200 nm. Nor does it predict a sharp 2.7 THz resonance in a room-temperature device.

Computed results

```
Test: largest error of scaled real roots = 1.8e-15 (no unit)
Test: short-short ends, roots in region / growing = 11 / 0
Test: short-open ends, roots in region / growing = 10 / 10
Test: open-open ends, roots in region / growing = 11 / 0
Channel length = 300 nm
Gate distance = 20 nm
Relative permittivity = 9.0
Effective mass = 0.20 electron masses
Gate swing = 3.0 V
Sheet density = 7.461e+12 cm^-2
Drift speed = 1.00e+07 cm/s
Plasma wave speed = 1.624e+08 cm/s
Drift ratio v0/s = 0.0616
Downstream / upstream time = 0.1740 / 0.1968 ps
Round-trip time = 0.3708 ps
First frequency without drift = 2.7071 THz
Short-short mode 1 frequency = 2.6968 THz
Short-short mode 2 frequency = 5.3937 THz
Short-short mode 3 frequency = 8.0905 THz
Short-short mode 1 quantum = 0.01115 eV
Largest |growth| of these modes = 1.7e-16 1/ps
Dyakonov-Shur drain reflection = 1.1312
Dyakonov-Shur mode 1 frequency = 1.3484 THz
Dyakonov-Shur undamped growth = 0.3325 1/ps
77 K: rough mobility = 10000 cm2/Vs, relaxation time = 1.137 ps
77 K: uniform-friction decay = 0.4397 1/ps
77 K: decay with dc profile = 0.4448 1/ps
77 K: dc drop = 0.0303 V, mean field = 0.00101 MV/cm
300 K: rough mobility = 1500 cm2/Vs, relaxation time = 0.171 ps
300 K: uniform-friction decay = 2.9314 1/ps
300 K: decay with dc profile = 2.9686 1/ps
300 K: dc drop = 0.2081 V, mean field = 0.00694 MV/cm
Channel wave resistance = 0.1545 ohm mm
Drain resistance needed for gain = 2.510 ohm mm
Rough contact resistance at each end = 0.30 ohm mm
Growth with these contacts = -6.184 1/ps
Unbalanced drain access length = 50 nm
Growth from its inductance, no friction = 0.0494 1/ps
Gate distance times wave number = 0.2094 (no unit)
Frequency shift, nonlocal gate response = -9.61 %
Frequency shift, Fermi pressure = 1.48 %
Frequency shift, nonparabolic mass (rough) = -2.53 %
Viscous decay for viscosity hbar/m (rough) = 0.0317 1/ps
Fermi energy = 0.0893 eV; kT at 300 K = 0.0259 eV
Vertical channel field = 1.500 MV/cm; rough breakdown = 3.0 MV/cm
Tunnelling factor, rough 1.0 eV barrier = 1.4e-09 (no unit)
```
